# The Weibull Slope in the Cell-Column Model of Oxide Breakdown

A model oxide capacitor, 4 nm thick and $10^{-4}$ cm² in area, reaches 63.2 % failures after 1000 s of stress and 0.01 % failures after 10 s. At the later time about $1.26\times10^{8}$ defects are scattered through the film, yet they fill only 0.3 % of its volume elements. Two questions follow: why so sparse a population breaks the film, and why a time only a hundred times shorter reduces the failures from most of the devices to one in ten thousand. Both answers come from counting the defects needed in one place.

## Definitions and assumptions

The film has area $A$ and thickness $t_{\rm ox}$. It is divided into cubic cells of edge $a_0$, stacked in vertical columns. There are

$$N=\frac{A}{a_0^2}\ \text{columns, each with}\quad n=\frac{t_{\rm ox}}{a_0}\ \text{cells},$$

where $n$ is an integer. The assumptions are:

**A1.** At time $t$ each cell is defective with probability $\lambda(t)$, independently of all others. Defects do not heal, so $\lambda$ never decreases.

**A2.** The device breaks down when, for the first time, all $n$ cells of some column are defective.

**A3.** All columns have the same $n$, and all devices have the same $\lambda(t)$.

**A4.** At constant stress $\lambda(t)=(t/\tau)^\alpha$ for $0<t<\tau$, with $\alpha>0$.

Voltage and temperature act through $\tau$, and also through $\alpha$ if the generation mechanism changes.

Let $F(t)$ be the failed fraction of a large set of devices, and define

$$h=-\ln(1-F),\qquad W=\ln h,\qquad \beta_{\rm loc}(t)=\frac{dW}{d\ln t}.$$

A Weibull distribution $F=1-\exp[-(t/\eta)^\beta]$ has $h=(t/\eta)^\beta$, so $W=\beta\ln t-\beta\ln\eta$ is a straight line in $\ln t$ with slope $\beta$. At $t=\eta$, $h=1$ and $F=1-e^{-1}=63.2\,\%$. For small $F$, $h\approx F$.

## Theorem

**(i)** Under A1–A3, with $\lambda$ differentiable and $0<\lambda<1$,

$$\beta_{\rm loc}=n\,\frac{d\ln\lambda}{d\ln t}\;g\!\left(\frac hN\right),\qquad g(x)=\frac{e^x-1}{x}.$$

**(ii)** If A4 also holds, then at fixed $F$ the slope tends to $\beta=n\alpha$ as $N\to\infty$, and the failure times tend to a Weibull distribution with scale $\eta=\tau N^{-1/\beta}$.

**(iii)** Conversely, where $h/N$ is negligible, a constant slope $\beta$ over an interval of time requires $\lambda\propto t^{\beta/n}$ in that interval.

The product rule is thus a statement about large devices and power-law generation. Without the power law, the slope is $n$ times the local logarithmic slope of $\lambda$, and it varies with time.

## Lemma 1: survival of the device

*Under A1–A3, $1-F=(1-\lambda^n)^N$.*

**Proof.** A given column is complete when its $n$ cells are all defective. By independence this has probability

$$p=\underbrace{\lambda\cdot\lambda\cdots\lambda}_{n}=\lambda^n .$$

The device survives if every column is incomplete. Different columns share no cells, so these events are independent, each with probability $1-p$, and their joint probability is $(1-p)^N$. Since defects do not heal, a device with no complete column now had none earlier; this is therefore the probability of having survived up to $t$. ∎

The lemma was tested by listing all $2^{15}$ states of a lattice with 5 columns and 3 layers. The summed probability of states with a complete column agreed with $1-(1-\lambda^3)^5$ to within $10^{-12}$ at $\lambda=0.1$, 0.3 and 0.7.

## Lemma 2: the finite-area factor

*With $p=\lambda^n$, one has $d\ln h/d\ln p=g(h/N)$, and $1\le g(x)\le e^x$ for $x>0$.*

**Proof.** Taking the logarithm of Lemma 1 gives $h=-N\ln(1-p)$. Hence

$$\frac{dh}{dp}=\frac{N}{1-p},\qquad
\frac{d\ln h}{d\ln p}=\frac ph\,\frac{dh}{dp}=\frac{p}{1-p}\,\frac Nh .$$

From $\ln(1-p)=-h/N$ we have $1-p=e^{-h/N}$, so

$$\frac{p}{1-p}=\frac{1-e^{-h/N}}{e^{-h/N}}=e^{h/N}-1 .$$

Dividing by $h/N$ gives $g(h/N)$. For the bounds, write $g(x)=\frac1x\int_0^x e^s\,ds$. This is the mean of $e^s$ over $0<s<x$, which lies between the end values $1$ and $e^x$. ∎

## Proof of the theorem

**(i)** Since $\ln p=n\ln\lambda$, the chain rule gives

$$\beta_{\rm loc}=\frac{d\ln h}{d\ln p}\,\frac{d\ln p}{d\ln t}
=g\!\left(\frac hN\right)n\,\frac{d\ln\lambda}{d\ln t}.$$

**(ii)** For A4, $\ln\lambda=\alpha\ln t-\alpha\ln\tau$, so $d\ln\lambda/d\ln t=\alpha$. Lemma 2 then gives

$$n\alpha\le\beta_{\rm loc}\le n\alpha\,e^{h/N}.$$

At fixed $F$, $h$ is fixed and $h/N\to0$, so both ends meet at $n\alpha$.

For the distribution itself, set $\beta=n\alpha$ and measure time in units of $\eta=\tau N^{-1/\beta}$, so that $t=\eta x$. Then

$$p=\left(\frac t\tau\right)^{n\alpha}=\left(xN^{-1/\beta}\right)^{\beta}=\frac{x^\beta}{N},
\qquad 1-F=\left(1-\frac{x^\beta}{N}\right)^N\longrightarrow e^{-x^\beta}.$$

**(iii)** With $g=1$, part (i) reads $d\ln\lambda/d\ln t=\beta/n$. Integration gives $\ln\lambda=(\beta/n)\ln t+\text{const}$, which is a power law. ∎

**Remark on size.** Since $g(x)=1+x/2+O(x^2)$, the relative excess of the slope at 63.2 % failures, where $h=1$, is about $1/(2N)$. For 50 columns this predicts 1 %, and differentiating the full distribution numerically gives a ratio $\beta_{\rm loc}/n\alpha=1.0101$. For $10^{10}$ columns the excess is negligible.

**Remark on meaning.** The expected number of complete columns is $N\lambda^n$. Breakdown becomes likely when this number is about one, however small $\lambda$ is. Doubling $t$ multiplies $\lambda$ by $2^\alpha$, and the $n$ independent requirements multiply the expected number of complete columns by $2^{n\alpha}$. Independence matters: if all cells of a column became defective at one common time, the column probability would be $\lambda$ instead of $\lambda^n$, and the slope would be $\alpha$.

## Corollaries for area, percentile and thickness

In the Weibull limit, $h=N(t/\tau)^\beta$. Setting $h=1$ gives

$$t_{63}=\tau N^{-1/\beta},\qquad \lambda_{63}=N^{-1/n}.$$

Solving for the time at another failed fraction gives $t_F=t_{63}[-\ln(1-F)]^{1/\beta}$. With $a_0$, $n$, $\alpha$ and $\tau$ fixed, $N\propto A$, so $t_{63}\propto A^{-1/\beta}$. Adding one cell to the thickness at fixed $\alpha$ raises the slope by $\alpha$. A thin film therefore has both a broad spread of failure times and a strong dependence on area.

## Worked example

Take $t_{\rm ox}=4$ nm, $a_0=1$ nm, $\alpha=0.5$, $\tau=10^8$ s and $A=10^{-4}$ cm². Since 1 cm² is $10^{14}$ nm²,

$$N=10^{-4}\times10^{14}=10^{10},\qquad n=4,\qquad \beta=4\times0.5=2 .$$

The critical defective fraction and the characteristic time are

$$\lambda_{63}=(10^{10})^{-1/4}=3.16\times10^{-3},\qquad
t_{63}=10^8\,(10^{10})^{-1/2}\ \text{s}=1000\ \text{s}=0.278\ \text{h}.$$

With one defect per defective cell, the density is $3.16\times10^{18}$ cm⁻³, or $1.26\times10^{12}$ per cm² of film. The chance that four given cells are all defective is $(3.16\times10^{-3})^4=10^{-10}$, and there are $10^{10}$ columns in which it can happen. This answers the first opening question. The second is answered by $h\propto t^2$: lowering $h$ from 1 to $10^{-4}$ lowers the time by $10^{4/2}=100$, to 10 s.

Now let the total gate area be 0.1 cm², a thousand times larger. Then $t_{63}=1000/\sqrt{1000}=31.6$ s, and 0.01 % failures occur at $31.6\times(10^{-4})^{1/2}=0.316$ s. At that time $\lambda=(0.316/10^8)^{1/2}=5.6\times10^{-5}$. Extrapolating from the small capacitor's $t_{63}$ therefore needs the power law to hold from 1000 s down to 0.3 s, where the defective fraction is about 56 times smaller than at the small capacitor's typical failure.

The product rule was also tested by simulation. Each cell of a column received its own random generation time following A4; the latest of these completed the column, and the earliest completed column broke the device. Weibull slopes were fitted by maximum likelihood to 4000 devices of 1000 columns:

| $n$ | $\alpha$ | fitted slope | $n\alpha$ |
|---|---|---|---|
| 2 | 0.5 | 1.014 | 1.0 |
| 3 | 0.5 | 1.495 | 1.5 |
| 4 | 0.5 | 2.015 | 2.0 |
| 3 | 0.8 | 2.332 | 2.4 |

The standard error is about 1.2 % of the slope, and agreement within 5 % was required. The last fit is 2.8 % low, or 2.3 standard errors. The finite-area correction, about $1/2000$ and of opposite sign, cannot explain this; a sampling fluctuation is the likely cause.

## When the slope departs from $n\alpha$

Each case below changes one assumption and keeps the other parameters fixed. The area is $10^{-4}$ cm² unless stated otherwise, and $h/N$ is neglected.

**Crowded cells.** Suppose the power law belongs to the mean number of defects per cell, $\nu=(t/\tau)^\alpha$, and defects fall at random. A cell is free of defects with the Poisson probability $e^{-\nu}$, so $\lambda=1-e^{-\nu}$. Then

$$\frac{d\ln\lambda}{d\ln\nu}=\frac{\nu e^{-\nu}}{1-e^{-\nu}}=\frac{\nu}{e^\nu-1},
\qquad \beta_{\rm loc}=n\alpha\,\frac{\nu}{e^\nu-1}.$$

The added factor is about $1-\nu/2$. For $n=4$ the slope at 63.2 % failures is 1.997, an insignificant change. For $n=10$, a tenth of the cells must be defective at that point, and the slope is 4.74 instead of 5. The sparse-defect picture is thus better for thin films than for thick ones.

**Initial defects.** Let a small fraction $\lambda_0$ of cells be defective before stress, so that $\lambda=\lambda_0+(t/\tau)^\alpha$ when both terms are small. Differentiating,

$$\frac{d\ln\lambda}{d\ln t}=\frac{\alpha(t/\tau)^\alpha}{\lambda}=\alpha\,\frac{\lambda-\lambda_0}{\lambda},
\qquad \beta_{\rm loc}=n\alpha\left(1-\frac{\lambda_0}{\lambda}\right).$$

For $\lambda_0=10^{-4}$, or $10^{17}$ cm⁻³, the slope is 1.94 at 63.2 % failures but 1.37 at 0.01 %. The early failures are affected most because they occur when few new defects have been generated. The time to 0.01 % failures falls from 10 s to 4.7 s.

**Thin columns.** Let a fraction $f$ of columns be one cell short, with the same $\lambda(t)$ in their cells as elsewhere. Adding the small completion probabilities of both kinds gives

$$h\approx N\left[(1-f)\lambda^n+f\lambda^{n-1}\right].$$

The logarithmic derivative is the average of the exponents $n$ and $n-1$, weighted by the two terms:

$$\frac{d\ln h}{d\ln\lambda}=\frac{n(1-f)\lambda^n+(n-1)f\lambda^{n-1}}{(1-f)\lambda^n+f\lambda^{n-1}}
=n-w,\qquad w=\frac{f}{f+(1-f)\lambda}.$$

Thus $\beta_{\rm loc}=\alpha(n-w)$. A thin column needs one defect fewer, an advantage of order $1/\lambda$, so thin columns matter once $f$ is comparable with $\lambda$. For $f=10^{-3}$ the slope is 1.87 at 63.2 % failures and 1.58 at 0.01 %.

For 0.1 cm² and 0.01 % failures, the time falls from 0.316 s to 0.046 s. Now suppose an engineer measures $t_{63}=864$ s on the small capacitor with these thin columns and extends the local slope 1.873 as a straight line. The larger area and lower percentile together reduce the required $h$, referred to the small capacitor, by $10^3\times10^4=10^7$. The prediction is $864\times10^{-7/1.873}\approx0.16$ s, some 3.5 times too long. A straight-line extrapolation is reliable in this model only where the local slope stays constant over its whole range, which requires one kind of column to supply nearly all of $h$. A bare majority is not enough: for $f=3\times10^{-3}$ the thin columns already supply 54 % of $h$ at $t_{63}$, yet the same extrapolation is 2.8 times too long. Nor is one kind of column sufficient: with the initial defects above, an area of 0.1 cm² has $N\lambda_0^4=10^{-3}$, so 0.1 % of devices are failed before stress begins.

**A bridged gap.** Suppose current can tunnel across one missing cell, so that $n-1$ defects in a column suffice. There are $n$ positions for the gap, and therefore

$$p=\lambda^n+n\lambda^{n-1}(1-\lambda)\approx n\lambda^{n-1},\qquad \beta\approx(n-1)\alpha .$$

The slope becomes 1.5 and $t_{63}$ falls to 8.6 s. The integer in the theorem is the number of defects needed for conduction, which need not equal the geometric number of cells across the film.

**Spread between devices.** Let $\tau$ vary from device to device, with $\ln\tau$ normally distributed. Put $x=(t/t_{63})^\beta$, with $t_{63}$ taken at the median $\tau$. A device with another $\tau$ has survival $e^{-xY}$, where $Y>0$ is random, so the whole set has

$$h(x)=-\ln\langle e^{-xY}\rangle,\qquad \beta_{\rm loc}=\beta\,\frac{x\,h'(x)}{h(x)} .$$

Here $h(0)=0$, and $h''(x)$ is minus the variance of $Y$ taken with weight $e^{-xY}$. Hence $h'$ does not increase, $h(x)=\int_0^x h'(s)\,ds\ge x\,h'(x)$, and $\beta_{\rm loc}\le\beta$. As $x\to0$, $h\approx x\langle Y\rangle$ and the slope returns to $\beta$. With a standard deviation of 0.2 in $\ln\tau$, the slope is 1.85 at 1000 s and 2.00 at 10 s. This is the opposite pattern to that of initial defects and thin columns, which distort the early tail most.

**Tilted paths.** Let a path step from a cell to any of nine cells in the next layer: the one directly below and its eight neighbours. There are then $N9^{n-1}$ minimal paths, ignoring the edges, and each still needs $n$ defects. At leading order in $\lambda$,

$$h\approx N9^{n-1}\lambda^n,\qquad \beta\approx n\alpha,\qquad t_{63}\approx\tau\left(N9^{n-1}\right)^{-1/\beta}.$$

For $n=4$ there are 729 times as many paths, and $t_{63}$ is divided by $\sqrt{729}=27$; the leading slope is unchanged.

The next order comes from pairs of paths that differ in one cell, because a sum over paths counts their joint completion twice. A path has at most 8 alternatives in each of $n$ layers, and each pair belongs to two paths, so there are at most $8n/2=4n$ such pairs per path. The correction factor is $1-c\lambda$ with $c\le4n$, and its logarithmic derivative is about $-c\lambda$. The slope is therefore lowered by at most about $4n\alpha\lambda=0.005$ here.

The same counting was tested on the 15-cell lattice, closed into a ring with three choices per step. It has 45 minimal tilted paths, as $5\times3^2$ requires, and 115 overlapping pairs, below the corresponding bound of 135.

## Relation to real oxides

The example lies in the rough regime of a SiO₂ gate oxide a few nanometres thick under accelerated constant-voltage stress. A cell size near 1 nm and a generation exponent of a few tenths to about one are rough typical values. The time $\tau$ was chosen to give a test lasting minutes, so none of the times above is a lifetime at operating voltage. Slopes of measured distributions do fall as SiO₂ films become thinner, the trend described by $n\alpha$. A measured slope alone gives the product, however; separating $n$ from $\alpha$ needs further information, such as an independent measurement of defect generation. Slopes from a series of thicknesses with unchanged $\alpha$ and $a_0$ are not enough by themselves: since $\beta=\alpha t_{\rm ox}/a_0$, they give only the ratio $\alpha/a_0$.

Real films are not uniform on the scale of one cell. With the assumed one column in a thousand thinner by a cell, the slope moves from 2.00 to 1.87 near 63.2 % failures and to 1.58 at 0.01 %. These figures assume the same generation rate in thin columns as elsewhere. At constant voltage, however, a column of three cells instead of four has a field about one third higher, which speeds up generation there. If $\tau$ were ten times shorter in the thin columns, the two slopes would be 1.52 and 1.50, and $t_{63}$ would fall from 864 s to 209 s. The factor ten is only illustrative and is probably low for SiO₂: a rise from about 12 to 16 MV/cm multiplies the Fowler–Nordheim current by a few hundred. With $\tau$ 300 times shorter, both slopes are 1.50 and $t_{63}$ is about 7 s. Both the fraction of thin columns and their generation rate must therefore be known before such a correction is applied. The model also leaves out correlated defect generation and the growth of leakage after the first complete path. If a circuit tolerates that first path, its time to failure is longer than the time calculated here. The numerical output below gives the remaining values for the cases discussed.

## Values computed for the example and the checks

```
SIMULATION: 4000 devices of 1000 columns
rough relative standard error of fitted slope: 1.2 %
n=2 alpha=0.5: fitted slope 1.014, n*alpha 1.000
n=3 alpha=0.5: fitted slope 1.495, n*alpha 1.500
n=4 alpha=0.5: fitted slope 2.015, n*alpha 2.000
n=3 alpha=0.8: fitted slope 2.332, n*alpha 2.400
ENUMERATION: 5 columns on a ring, 3 layers
minimal paths: straight 5, tilted 45
tilted overlap coefficient 115, bound 135
50 columns only: p = 0.0198, slope/(n*alpha) = 1.0101
EXAMPLE: thickness 4.0 nm, cell 1.0 nm, n = 4
alpha = 0.50, tau = 1.0e+08 s, area = 1.0e-04 cm2
columns N = 1.00e+10
Weibull slope from full distribution = 2.0000
defective cell fraction at 63.2 % failures = 3.162e-03
defect density there = 3.16e+18 cm^-3
defects per area there = 1.26e+12 cm^-2
defects in the whole capacitor there = 1.26e+08
t63 = 1000.0 s = 0.278 h
total gate area 0.10 cm2: t63 = 31.62 s
same area, 0.01 % failures: t = 0.3162 s
THICKNESS: same area, alpha and tau; saturated = Poisson cells
n= 2: slope 1.00, lambda63 1.00e-05, t63 1.00e-02 s, saturated slope 1.000
n= 4: slope 2.00, lambda63 3.16e-03, t63 1.00e+03 s, saturated slope 1.997
n= 6: slope 3.00, lambda63 2.15e-02, t63 4.64e+04 s, saturated slope 2.967
n=10: slope 5.00, lambda63 1.00e-01, t63 1.00e+06 s, saturated slope 4.741
NEGLECTED EFFECTS: local slope at 63.2 % and at 0.01 % failures
assumed initial defective fraction 1.0e-04 (1.0e+17 cm^-3)
assumed thin-column fraction 1.0e-03, spread of ln(tau) 0.20
initial defects: slopes 1.937 and 1.368; times 938 s and 4.68 s
thin columns: slopes 1.873 and 1.584; times 864 s and 4.11 s
one gap bridged: slopes 1.500 and 1.500; times 8.55 s and 0.0184 s
ideal model: times 1e+03 s and 10 s
thin columns, 0.10 cm2, 0.01 % failures: t = 0.0458 s
device spread: slopes 1.854 and 2.000 at the ideal-model times
tilted paths: path number times 729, t63 divided by 27.0
tilted paths: lambda63 6.09e-04, slope lowered by at most about 0.0049
```
